Off-centre silicon valleys and strict momentum conservation in oxide tunnelling

**1. What goes wrong**

Silicon has six conduction valleys. Suppose the tunnelling current from a (100) surface through a thin oxide is calculated with one decay constant for all six, in a model that also conserves in-plane momentum strictly. The model then contradicts itself. Four of the valleys carry a large in-plane momentum, which the barrier must accommodate, and for a 2 nm oxide their transmission is wrong by nearly ten powers of ten. The opposite error is to take this suppression as a prediction for a real oxide. At the valley minimum, a lateral potential of about 0.1 meV is enough to open a path as strong as the suppressed one.

The model is a uniform barrier with flat bands between two silicon electrodes. Its height is φ = 3.15 eV above the silicon band edge and its thickness is d = 2 nm. The oxide has a single isotropic band with its minimum at the zone centre and mass m_b = 0.42 m0. The large parameter is κd, where κ is the decay constant of the wave function. Index 0 denotes a zone-centre valley and index 1 an off-centre valley.

**2. The conserved wave number**

Let z be the surface normal. The valleys lie at a distance 0.85·2π/a from the zone centre along the cube axes. The two on the z axis project onto zero in-plane wave number, and the other four project onto

K = 0.85·2π/a = 0.85 × 11.571 nm⁻¹ = 9.836 nm⁻¹.

A crystal surface conserves in-plane momentum only up to a surface reciprocal vector G, so a shorter equivalent of K must be ruled out. The unreconstructed surface has lattice vectors (a/2)(1, 1) and (a/2)(1, −1). Its reciprocal vectors are (2π/a)(p, q), with p and q integers that are both even or both odd. The squared length of the shifted valley, in units of (2π/a)², is

(0.85 − p)² + q².

For p = q = 0 this is 0.72. For p = 1, q must be odd, which gives at least 1.02. For p = 2, q = 0 it is 1.32, and the other choices are larger. The value 0.85 therefore stands. Components of the Bloch wave with longer in-plane vectors decay faster in the oxide.

**3. Leading order: the exponent**

In the barrier, an electron of energy E obeys

−(ħ²/2m_b)∇²ψ + φψ = Eψ.

Insert ψ = exp(iKx − κz). Two derivatives along x give −K² and two along z give +κ², so

−(ħ²/2m_b)(κ² − K²) + φ = E,

κ² = K² + 2m_b(φ − E)/ħ².

At the band edge, E = 0, the two decay constants are

κ0² = 2m_bφ/ħ²,  κ1² = κ0² + K².

The lateral energy ħ²K²/2m_b is 8.775 eV, far above the range in which a parabolic band can be trusted. The relation between κ1 and κ0 is less fragile than this suggests. In an isotropic band the energy depends on k² alone. A given energy on a given branch therefore fixes k² = K² − κ², and setting K = 0 shows that this fixed value is −κ0². Hence κ1² = κ0² + K² whatever the shape of the isotropic band; the shape enters through κ0. Isotropy itself remains an assumption at this K. In a simple cubic crystal with a lattice constant above π/K = 0.32 nm, K lies outside the first Brillouin zone. In a face-centred cubic crystal the zone reaches 2π/a along x, so the threshold is 2π/K = 0.64 nm. Near or beyond the zone boundary the periodic bands cannot be treated as isotropic.

Transmission varies as exp(−2κd), the square of the amplitude. The leading ratio is

R = exp[−2d(κ1 − κ0)].

Since κ1² − κ0² = K², the difference can also be written

κ1 − κ0 = K²/(κ1 + κ0).

This form shows that a lower barrier, which reduces both decay constants, makes the suppression stronger at fixed K and d.

The numbers are κ0 = 5.893 nm⁻¹ and κ1 = 11.466 nm⁻¹, so

2d(κ1 − κ0) = 4 nm × 5.573 nm⁻¹ = 22.29,

R = 2.1 × 10⁻¹⁰, or 9.68 decades.

A finite-difference solution of the two-dimensional barrier equation gives κ1 = 11.456 nm⁻¹, in agreement to 0.1%.

Two limits help in reading the formula. For K ≪ κ0, the sum κ1 + κ0 tends to 2κ0 and R → exp(−dK²/κ0): the cost is small when K² ≪ κ0/d, which is a stricter condition than K ≪ κ0 because κ0d is large. For K ≫ κ0, expanding the square root gives κ1 ≈ K + κ0²/(2K), so

κ1 − κ0 ≈ K − κ0 + κ0²/(2K).

Here this is 9.836 − 5.893 + 1.765 = 5.708 nm⁻¹, 2.4% above the full value. The example lies nearer the second limit.

**4. First correction: the prefactor**

The exponent leaves out how well each valley couples to the barrier. Let k be the normal wave number in silicon and m_s the normal mass, with v_s = ħk/m_s and v_b = ħκ/m_b. The envelope ψ and the quantity ψ′/m are taken as continuous at each face.

At the entrance, the incident wave has amplitude 1, the reflected wave r and the decaying wave A. The growing wave is smaller by a factor of order exp(−2κd) and is dropped. Then

1 + r = A,  i v_s(1 − r) = −v_b A.

Replacing r by A − 1 gives i v_s(2 − A) = −v_b A, hence

A = 2i v_s/(i v_s − v_b).

At the exit, the arriving amplitude is g = A exp(−κd). It produces a reflected evanescent wave C and a transmitted wave t:

g + C = t,  −v_b(g − C) = i v_s t.

Replacing C by t − g gives −v_b(2g − t) = i v_s t, hence

t = 2v_b g/(v_b − i v_s).

Both electrodes have the same v_s, so the flux ratio is |t|²:

T = 16 v_s²v_b²/(v_s² + v_b²)² · exp(−2κd).

At low normal energy v_s ≪ v_b, and the prefactor becomes 16 v_s²/v_b². At equal normal energy E, v_s² = 2E/m_s, while v_b² is proportional to κ². The energy cancels from the ratio:

T1/T0 ≈ P R,  P = (m_s0/m_s1)(κ0/κ1)².

The zone-centre valleys present their heavy mass, 0.92 m0, along the normal; the off-centre valleys present the light mass, 0.19 m0. Therefore

P = (0.92/0.19) × (5.893/11.466)² = 4.84 × 0.264 = 1.28.

The light mass makes the off-centre electron faster in silicon, which improves its match to the barrier. Its steeper decay worsens the match. The two effects nearly cancel. In decades, the suppression with its first correction is

S = 2d(κ1 − κ0)/ln 10 − log10 P = 9.68 − 0.11 = 9.57.

The first term grows in proportion to d and the second does not depend on d, so the correction falls as 1/d relative to the leading term.

A finite normal energy replaces φ by φ − E. To first order κ falls by m_bE/(ħ²κ), which is more for the smaller κ0 than for κ1, so the difference grows. At E = k_BT = 0.0259 eV (300 K) it is 5.585 nm⁻¹ instead of 5.573 nm⁻¹, which adds 0.02 decades. Full matching at this energy gives T0 = 3.83 × 10⁻¹² and T1 = 9.66 × 10⁻²², a suppression of 9.60 decades.

The prefactor is less secure than the exponent. The matching rule ignores how the rapidly varying Bloch functions of silicon and oxide overlap, and that overlap could change P by a factor this model does not determine.

**5. Thermal spread of momentum**

So far the electron sat at the valley minimum in the plane. At finite temperature its in-plane wave number is K + q, and electrons with negative q decay more slowly. For small q along the valley axis,

κ1(K + q) ≈ κ1 + (K/κ1)q,

so the transmission gains a factor exp(−sq), with s = 2dK/κ1. For a nondegenerate (Boltzmann) population, q has a Gaussian distribution with variance σ² = m_l k_BT/ħ², where m_l = 0.92 m0 is the mass along that axis. Completing the square,

−q²/(2σ²) − sq = −(q + sσ²)²/(2σ²) + s²σ²/2.

The shifted Gaussian has the same area as the original one, so the average is

⟨exp(−sq)⟩ = exp(s²σ²/2).

Here s = 4 nm × 9.836/11.466 = 3.43 nm. With ħ²/m0 = 0.0762 eV nm², σ² = 0.92 × 0.02585/0.0762 = 0.312 nm⁻². The gain is exp(1.84) = 6.3. Integration over both in-plane directions, with the curvature of κ1 and the energy of each electron included, gives 6.7. For the zone-centre valleys the same integration gives 1.06. These averages concern the exponential factor, with the normal energy set to zero. The suppression becomes

9.68 − log10(6.749/1.056) = 8.88 decades.

"Nearly ten decades" is thus a statement about an electron at the valley minimum; the thermal population in this model is suppressed by nearly nine.

The electrons that dominate have q near −sσ² = −1.07 nm⁻¹, about 11% of K. This shift grows with d, and the logarithm of the gain grows as d². The linear expansion therefore needs sσ² ≪ K and cannot be continued to arbitrarily thick barriers at fixed temperature. In a degenerate inversion layer the Boltzmann weight must be replaced by the Fermi distribution.

**6. When conservation is not strict**

Add a weak lateral potential 2U cos(Kx) in the oxide. It equals U[exp(iKx) + exp(−iKx)], so it couples the off-centre wave to the zone-centre one with matrix element U. Keep these two components:

ψ = c0(z) + c1(z)exp(iKx).

With w = 2m_bU/ħ², the barrier equation becomes

c0″ = κ0²c0 + w c1,  c1″ = κ1²c1 + w c0.

For an electron arriving in the off-centre valley, c1 = b exp(−κ1z) to lowest order in U. The first equation then has the decaying solution

c0 = h exp(−κ0z) + bθ exp(−κ1z).

Substituting the second term gives κ1²θ = κ0²θ + w. Because κ1² − κ0² = K²,

θ = w/K² = U/(ħ²K²/2m_b).

No wave arrives in the zone-centre channel. At low energy its reflected wave carries negligible slope compared with the barrier waves, so c0′(0) = 0:

κ0h + κ1bθ = 0,  h = −bθκ1/κ0.

Section 4 gives |b| = 2v_s1/v_b1 at low energy. Since v_b1/v_b0 = κ1/κ0,

|h| = 2θ v_s1/v_b0.

An electron that arrives in the zone-centre valley has the amplitude 2v_s0/v_b0 instead. From there both cross and leave the barrier in the same way. Squaring the amplitude ratio and dividing by the ratio of incident fluxes, v_s1/v_s0, gives

T(1→0)/T0 = θ²(v_s1/v_s0)²(v_s0/v_s1) = θ²√(m_s0/m_s1).

The electron pays a small price θ² once and then decays with κ0 rather than κ1. For U = 10 meV,

θ = 0.010/8.775 = 1.14 × 10⁻³,

T(1→0)/T0 = 1.30 × 10⁻⁶ × 2.20 = 2.9 × 10⁻⁶.

Full two-channel matching gives 2.8 × 10⁻⁶. The finite-difference solution, which keeps the other lateral harmonics, gives θ = 1.141 × 10⁻³. The suppression has dropped from 9.6 to 5.5 decades.

The leak equals the direct transmission when θ²√(m_s0/m_s1) = T1/T0. With T1/T0 taken in its low-energy form P R, and R evaluated at E = k_BT, this requires θ = 1.075 × 10⁻⁵, or

U = 8.775 eV × 1.075 × 10⁻⁵ = 0.094 meV.

For an electron at the valley minimum, U must lie well below this value if the direct path, and with it the factor R, is to set the transmission. For the thermal population of section 5 the direct path is stronger by about 6.749/1.056 = 6.4, which raises the break-even value by roughly √6.4, to between 0.2 and 0.3 meV.

At U = 1 eV the two-channel model gives T(1→0)/T0 = 0.043, against 0.029 from the θ² law. The difference comes mainly from the next order: the coupling lowers κ0² by w²/K² = K²θ² = 1.26 nm⁻². That reduces κ0 by about 0.107 nm⁻¹ and raises the transmission by exp(0.43) = 1.5. Here T0 belongs to the uniform oxide. A zone-centre electron in the perturbed oxide gains nearly the same factor, so the ratio within one oxide is about 0.028, close to the θ² law. The omitted component exp(−iKx) couples to the zone-centre wave just as strongly and lowers κ0² by a similar amount again, so 0.043 indicates a size only.

**7. Other changes to the exponent**

Each figure below changes one setting of the 9.68-decade estimate and leaves the prefactor out.

With 1 V across the oxide (5 MV/cm), the barrier falls linearly by W = 1 eV. In the WKB approximation κd is replaced by ∫κ dz. With α = 2m_b/ħ², κ² falls at the rate αW/d, so dz = −(2d/αW)κ dκ and

∫κ dz = (2d/3αW)[κ(0)³ − κ(d)³].

The suppression rises to 10.12 decades, as expected for a lower mean barrier. This holds for W < φ, where the zone-centre wave is evanescent throughout the oxide.

A two-band dispersion with a 9 eV gap and the same band-edge mass multiplies κ0² by 1 − φ/E_g = 0.65. The suppression becomes 10.72 decades. If the mass were refitted to restore κ0, section 3 shows that the result would return to 9.68.

Confinement at the surface raises the light-normal-mass subbands of the off-centre valleys above those of the zone-centre valleys. An assumed extra 0.1 eV gives 9.60 decades. Its agreement with the full-matching figure of section 4 is accidental.

An extra 0.1 nm of oxide adds 0.48 decades. Moving the valley from 0.85 to 0.86 adds 0.17.

An ordered 2×1 interface supplies the additional vector (2π/a)(½, ½). The valley can then reach √(0.35² + 0.50²) = 0.610 in units of 2π/a, and the exponent falls to 5.74 decades. The strength of that wave component is not calculated, so this is not a full transmission ratio.

**8. The real oxide**

A thickness of 2 nm belongs to the regime of thin gate oxides. The barrier height is typical for SiO₂ on silicon. The oxide mass is a fitted quantity: between 0.30 m0 and 0.50 m0 the exponent runs from 10.5 to 9.2 decades. The lattice constant, valley position, silicon masses and oxide gap are rough values. The assumption that real devices break most plainly is lateral order. Thermally grown SiO₂ is amorphous, so it has no lateral lattice that could conserve in-plane momentum. Its atomic-scale potential can hardly be uniform to 0.1 meV at a wavelength 2π/K = 0.64 nm. In the model, lateral components of 10 meV and 1 eV reduce the suppression, measured against a zone-centre electron in the same oxide, to about 5.5 and 1.6 decades. Where a real interface falls depends on its disorder spectrum, which this estimate does not supply. The ten decades follow from an ideal symmetry together with a single isotropic oxide band, and should not be used as a selection rule for gate leakage. The numerical output lists the values used here.

Calculated quantities

```
Barrier height: 3.15 eV
Barrier mass: 0.42 m0
Oxide thickness: 2.0 nm
Silicon lattice constant (rough): 0.543 nm
Valley position (rough): 0.85 x 2pi/a
Silicon longitudinal mass (rough): 0.92 m0
Silicon transverse mass (rough): 0.19 m0
Temperature: 300 K
Thermal energy kT, also normal energy E: 0.02585 eV
2pi/a: 11.571 1/nm
Off-centre in-plane wave number K: 9.836 1/nm
Shortest projection, 1x1 surface: 0.850 x 2pi/a
Lateral energy in oxide: 8.775 eV
kappa0: 5.893 1/nm
kappa1: 11.466 1/nm
kappa1 from 2D finite differences: 11.456 1/nm
kappa1 - kappa0: 5.573 1/nm
kappa1 - kappa0 at E=kT: 5.5848 1/nm
Same from thickness slope of full matching: 5.5848 1/nm
Exponent 2d(kappa1-kappa0): 22.292
Suppression R: 2.083e-10
Suppression from exponents: 9.681 decades
Full T0 at E=kT: 3.832e-12
Full T1 at E=kT: 9.661e-22
Full suppression at E=kT: 9.598 decades
Prefactor ratio, low-energy formula: 1.279
Prefactor ratio, full matching: 1.269
Thermal gain, zone-centre: 1.056
Thermal gain, off-centre: 6.749
Thermal gain, off-centre, leading formula: 6.280
Suppression after thermal average: 8.876 decades
Oxide voltage: 1.0 V
Oxide field: 5.0 MV/cm
Suppression with this voltage: 10.119 decades
Oxide gap (rough): 9.0 eV
Suppression, two-band barrier: 10.722 decades
Suppression, subband 0.1 eV higher: 9.598 decades
Change for 0.1 nm more oxide: 0.484 decades
Change for valley position +0.01: 0.173 decades
Shortest projection, 2x1 interface: 0.610 x 2pi/a
Suppression exponent, 2x1 interface: 5.741 decades
Lateral potential U, weak case: 10.0 meV
Mixing theta, weak case: 1.140e-03
Mixing theta from 2D finite differences: 1.141e-03
Leak/T0, weak case, formula: 2.857e-06
Leak/T0, weak case, full matching: 2.847e-06
Break-even mixing theta at E=kT: 1.075e-05
Break-even lateral potential U at E=kT: 0.0943 meV
Leak/direct at break-even, full: 1.004
Leak/T0 at U = 1 eV, two-channel model: 4.298e-02
```
